# Finding the lowest DFT+U orbital order with imposed occupation matrices: a numerical check

```python
# RESULT UNDER TEST: for a DFT+U-type energy of a high-spin d7 ion in an oxygen
# octahedron, ordinary self-consistency can stop above the lowest state; imposing
# trial d-occupation matrices, releasing them, kicking and comparing finds it.
# Symbols: n = 5x5 minority-spin occupation matrix (order yz, zx, xy, z2, x2-y2),
# rho = 10x10 minority density matrix (5 d + 5 ligand orbitals, 7 electrons),
# h = one-electron matrix including the full majority shell, V4[p,q,r,s] = (pq|rs),
# U, J = average Coulomb and exchange energies. All energies are in eV.
import numpy as np
import scipy.sparse as sp
from scipy.linalg import expm
from scipy.optimize import minimize
from scipy.constants import k as k_B, e as q_e
from itertools import combinations

rng = np.random.default_rng(7)
U, J, ratio = 5.0, 1.0, 0.625            # ratio = F4/F2
ct_energy, hyb_e, hyb_t = 5.0, 2.0, 1.0
cubic, shear, xi = 0.7, 0.004, 0.06      # xi = spin-orbit parameter
stiffness, hop_dd, temperature = 2.0, 0.1, 300.0
NOCC = 7
names = ["yz", "zx", "xy", "z2", "x2-y2"]

# ---------- Coulomb integrals and angular momentum by angular quadrature ----------
F2 = 14 * J / (1 + ratio)
F4 = ratio * F2
N0 = np.sqrt(15 / (4 * np.pi))
Q = np.zeros((5, 3, 3))
for p, (a, b) in enumerate([(1, 2), (2, 0), (0, 1)]):
    Q[p, a, b] = Q[p, b, a] = N0 / 2
Q[3] = N0 / (2 * np.sqrt(3)) * np.diag([-1, -1, 2])
Q[4] = N0 / 2 * np.diag([1, -1, 0])
x, wx = np.polynomial.legendre.leggauss(6)
phi = 2 * np.pi * np.arange(12) / 12
s = np.sqrt(1 - x**2)
pts = np.array([[s[i] * np.cos(f), s[i] * np.sin(f), x[i]]
                for i in range(6) for f in phi])
w = np.repeat(wx, 12) * 2 * np.pi / 12
D = np.einsum('ga,pab,gb->pg', pts, Q, pts)
assert np.allclose((D * w) @ D.T, np.eye(5), atol=1e-12)
pair = np.einsum('pg,qg,g->pqg', D, D, w).reshape(25, -1)
cosg = pts @ pts.T
P2 = (3 * cosg**2 - 1) / 2
P4 = (35 * cosg**4 - 30 * cosg**2 + 3) / 8
V4 = (pair @ (U + F2 * P2 + F4 * P4) @ pair.T).reshape(5, 5, 5, 5)
V4[abs(V4) < 1e-12] = 0.0
L = np.zeros((3, 5, 5), complex)
for q in range(5):
    turn = np.cross(pts, 2 * pts @ Q[q])
    L[:, :, q] = -1j * np.einsum('pg,g,gk->kp', D, w, turn)
assert np.allclose(sum(l @ l for l in L), 6 * np.eye(5), atol=1e-10)
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2], atol=1e-10)
direct = np.einsum('ppqq->pq', V4)
exch = np.einsum('pqqp->pq', V4)
U_avg = direct.mean()
J_avg = U_avg - (direct - exch).sum() / 20
assert abs(U_avg - U) < 1e-10 and abs(J_avg - J) < 1e-10

# ---------- one-electron matrix and energy functional ----------
h = np.zeros((10, 10))
level = ct_energy - 2 * (U - J)
h[range(5), range(5)] = level + cubic * np.array([-.4, -.4, -.4, .6, .6])
for p in range(5):
    h[p, p + 5] = h[p + 5, p] = hyb_t if p < 3 else hyb_e
h[0, 1] = h[1, 0] = shear
W = (V4.transpose(0, 1, 3, 2) - np.einsum('psrq->pqsr', V4)).reshape(25, 25)


def potential(n):
    return (W @ n.reshape(25)).reshape(5, 5)


def fock(hm, n):
    f = hm.astype(complex)
    f[:5, :5] += potential(n)
    return f


def energy(hm, rho):
    n = rho[:5, :5]
    return (np.trace(hm @ rho) + 0.5 * np.trace(potential(n) @ n)).real


def density(C):
    return C[:, :NOCC] @ C[:, :NOCC].conj().T


parity = np.array([-1, -1, 1, 1, 1])     # under the mirror z -> -z
MASK = (np.outer(parity, parity) > 0).astype(float)


def solve(hm, n, target=None, mirror=False, tol=1e-6, maxit=8000):
    """Self-consistency; mirror=True removes rounding noise from exact zeros."""
    for it in range(1, maxit + 1):
        f = fock(hm, n)
        if target is not None:
            f[:5, :5] += stiffness * (n - target)
        C = np.linalg.eigh(f)[1]
        new = C[:5, :NOCC] @ C[:5, :NOCC].conj().T
        if mirror:
            new = new * MASK
        res = abs(new - n).max()
        if res < tol:
            break
        n = n + 0.8 * (new - n)
    return dict(E=energy(hm, density(C)), n=new, C=C, res=res, it=it)


def kick(n, size=0.05):
    a = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
    return n + size * (a + a.conj().T) / 2


def curvature(hm, C, step=1e-3):
    """Lowest second derivative of E over occupied-empty rotations."""
    gens, cols = [], []
    for phase in (1, 1j):
        for a in range(3):
            for i in range(NOCC):
                K = np.zeros((10, 10), complex)
                K[NOCC + a, i] = phase
                K[i, NOCC + a] = -np.conj(phase)
                gens.append(K)
    for K in gens:
        g = []
        for sign in (1, -1):
            R = C @ expm(sign * step * K)
            f = fock(hm, density(R)[:5, :5])
            G = 2 * (R[:, NOCC:].conj().T @ f @ R[:, :NOCC]).ravel()
            g.append(np.concatenate([G.real, G.imag]))
        cols.append((g[0] - g[1]) / (2 * step))
    H = np.array(cols)
    val, vec = np.linalg.eigh((H + H.T) / 2)
    K = sum(c * g for c, g in zip(vec[:, 0], gens))
    t = 0.01                              # second difference of the energy itself
    e = [energy(hm, density(C @ expm(u * K))) for u in (t, 0, -t)]
    assert abs((e[0] - 2 * e[1] + e[2]) / t**2 - val[0]) < 3e-3
    return val[0]


# ---------- explicit many-electron Hamiltonian (independent road) ----------
def annihilator(p):
    m = sp.identity(1, format='csr')
    for q in range(10):
        f = np.diag([1., -1.]) if q < p else (
            np.array([[0., 1.], [0., 0.]]) if q == p else np.eye(2))
        m = sp.kron(m, sp.csr_matrix(f), format='csr')
    return m


ann = [annihilator(p) for p in range(10)]
count = np.array([bin(i).count('1') for i in range(1024)])


def replacements(N):
    idx = np.where(count == N)[0]
    return np.array([[(ann[p].T @ ann[q]).tocsr()[idx][:, idx].toarray()
                      for q in range(10)] for p in range(10)])


def same_spin(hm, E):
    Ed = E[:5, :5]
    G = np.tensordot(V4, Ed, axes=([2, 3], [0, 1]))
    one = np.tensordot(np.einsum('pqqs->ps', V4), Ed, axes=([0, 1], [0, 1]))
    return (np.tensordot(hm, E, axes=([0, 1], [0, 1]))
            + 0.5 * np.matmul(Ed, G).sum(axis=(0, 1)) - 0.5 * one)


def two_spin(hm, Ea, Eb):
    na, nb = Ea.shape[2], Eb.shape[2]
    H = (np.kron(same_spin(hm, Ea), np.eye(nb))
         + np.kron(np.eye(na), same_spin(hm, Eb)))
    G = np.tensordot(V4, Eb[:5, :5], axes=([2, 3], [0, 1]))
    for p in range(5):
        for q in range(5):
            H += np.kron(Ea[p, q], G[p, q])
    return H


E7, E8, E9, E10 = [replacements(N) for N in (7, 8, 9, 10)]
H_minor = same_spin(h, E7)
ci = np.linalg.eigvalsh(H_minor)
C_rand = np.linalg.qr(rng.normal(size=(10, 10)) + 1j * rng.normal(size=(10, 10)))[0]
state = np.zeros(1024, complex)
state[0] = 1
for i in range(NOCC):
    state = sum(C_rand[p, i] * (ann[p].T @ state) for p in range(10))
state = state[count == NOCC]
functional_error = abs(np.vdot(state, H_minor @ state).real
                       - energy(h, density(C_rand)))
assert functional_error < 1e-9
h_bare = h.copy()
h_bare[range(5), range(5)] -= 5 * U      # take the full majority shell out again
high = np.linalg.eigvalsh(two_spin(h_bare, E10, E7))
majority = same_spin(h_bare, E10)[0, 0]
assert np.allclose(high, ci + majority, atol=1e-7)
mixed = np.linalg.eigvalsh(two_spin(h_bare, E9, E8))
assert abs(mixed[0] - high[0]) < 1e-7    # ground state is high spin
low_spin_gap = min(v for v in mixed if abs(high - v).min() > 1e-6) - high[0]

# ---------- mirror rule on a random mirror-symmetric occupation matrix ----------
n_sym = kick(0.4 * np.eye(5), 0.2) * MASK
c = np.linalg.eigh(fock(h, n_sym))[1][:5, :NOCC]
assert abs((c @ c.conj().T) * (1 - MASK)).max() < 1e-10

# ---------- ordinary start ----------
plain = solve(h, 0.4 * np.eye(5, dtype=complex), mirror=True)
plain_curv = curvature(h, plain['C'])
plain_kicked = solve(h, kick(plain['n']))
assert (plain_curv < 0) == (plain_kicked['E'] < plain['E'] - 1e-5)

# ---------- trial matrices: impose, release, kick ----------
trials = []
for a, b in combinations(range(5), 2):
    P = np.zeros((5, 5), complex)
    P[a, a] = P[b, b] = 1
    trials.append((f"pair {names[a]},{names[b]}", P, True))
om = np.exp(2j * np.pi / 3)
holes = [("1,1,1", [1, 1, 1]), ("1,1,-1", [1, 1, -1]), ("1,-1,1", [1, -1, 1]),
         ("-1,1,1", [-1, 1, 1]), ("1,w,w*", [1, om, om**2]), ("1,i,0", [1, 1j, 0]),
         ("0,1,i", [0, 1, 1j]), ("i,0,1", [1j, 0, 1])]


def hole_matrix(v):
    v = np.array(v, complex) / np.linalg.norm(v)
    P = np.zeros((5, 5), complex)
    P[:3, :3] = np.eye(3) - np.outer(v, v.conj())
    return P


trials += [("hole " + t, hole_matrix(v), False) for t, v in holes]
rows = []
for label, P, diagonal in trials:
    mir = np.allclose(P * MASK, P)
    held = solve(h, P, target=P, mirror=mir)
    free = solve(h, held['n'], mirror=mir)
    final = solve(h, kick(free['n']))
    assert max(held['res'], free['res'], final['res']) < 1e-6
    rows.append((label, diagonal, held, free, final))
finals = sorted([r[4] for r in rows], key=lambda r: r['E'])
best = finals[0]
E0 = best['E']
classes = [best]
for r in finals[1:]:
    if r['E'] > classes[-1]['E'] + 1e-4:
        classes.append(r)
minima = []
for r in classes:
    cv = curvature(h, r['C'])
    if cv > 1e-3:
        minima.append((r, cv))
assert minima[0][0] is best and len(minima) >= 2
diag_best = min(r[3]['E'] for r in rows if r[1])
assert diag_best > E0 + 1e-3 and plain['E'] > E0 + 1e-3
F_best = best['C'].conj().T @ fock(h, best['n']) @ best['C']
assert abs(F_best[NOCC:, :NOCC]).max() < 1e-4
tight = solve(h, best['n'], tol=1e-9)
assert tight['res'] < 1e-9 and abs(tight['E'] - E0) < 1e-6


# ---------- direct minimization over determinants (no self-consistency) ----------
def objective(z):
    Z = (z[:70] + 1j * z[70:]).reshape(10, 7)
    ZS = Z @ np.linalg.inv(Z.conj().T @ Z)
    rho = ZS @ Z.conj().T
    G = fock(h, rho[:5, :5]) @ ZS
    G = 2 * (G - rho @ G)
    return energy(h, rho), np.concatenate([G.real.ravel(), G.imag.ravel()])


searches = [minimize(objective, rng.normal(size=140), jac=True, method='L-BFGS-B',
                     options=dict(maxiter=1500, ftol=1e-15, gtol=1e-7)).fun
            for _ in range(20)]
direct_best = min(searches)
assert abs(direct_best - E0) < 1e-5

# ---------- random ordinary starts ----------
n_random = 30
random_E = []
for _ in range(n_random):
    v = np.linalg.qr(rng.normal(size=(5, 2)) + 1j * rng.normal(size=(5, 2)))[0]
    random_E.append(solve(h, v @ v.conj().T)['E'])
random_E = np.array(random_E)
assert random_E.min() > E0 - 1e-6
reached = int((random_E < E0 + 1e-4).sum())

# ---------- spin-diagonal spin-orbit coupling: repeat the search ----------
soc = []
starts = [hole_matrix(v) for _, v in holes]
starts += [hole_matrix(np.conj(v)) for _, v in holes[4:]]
for label, axis in [("001", [0, 0, 1]), ("110", [1, 1, 0]), ("111", [1, 1, 1])]:
    Ln = np.tensordot(np.array(axis) / np.linalg.norm(axis), L, axes=1)
    hs = h.astype(complex)
    hs[:5, :5] -= 0.5 * xi * Ln
    r = min((solve(hs, kick(P)) for P in starts), key=lambda t: t['E'])
    soc.append((label, r['E'] - E0, np.trace(Ln @ r['n']).real))

# ---------- output ----------
meV = 1e3
print(f"U, J, F2, F4 = {U_avg:.3f}, {J_avg:.3f}, {F2:.3f}, {F4:.3f} eV")
print(f"charge transfer, hybridization e, t2g = {ct_energy}, {hyb_e}, {hyb_t} eV")
print(f"ionic cubic splitting, shear, stiffness = {cubic}, {shear}, {stiffness} eV")
print(f"functional minus Fock-space expectation = {functional_error:.1e} eV")
print("Energies below are relative to the lowest state found, in meV")
print("trial: imposed | released | after kick | release iterations")
for label, _, a, b, f in rows:
    print(f"{label:14s} {meV*(a['E']-E0):9.2f} {meV*(b['E']-E0):9.2f} "
          f"{meV*(f['E']-E0):9.2f} {b['it']:5d}")
print(f"lowest energy (minority functional) = {E0:.6f} eV")
print(f"spherical start stops at {meV*(plain['E']-E0):.2f} meV, "
      f"{plain['it']} iterations")
print(f"its lowest curvature = {plain_curv:.4f} eV/rad^2; "
      f"after kick {meV*(plain_kicked['E']-E0):.2f} meV")
print(f"best released diagonal trial = {meV*(diag_best-E0):.2f} meV")
for j, (r, cv) in enumerate(minima[:4]):
    print(f"minimum {j+1}: {meV*(r['E']-E0):.2f} meV, curvature {cv:.4f} eV/rad^2")
    vec = np.linalg.eigh(r['n'][:3, :3])[1][:, 0]
    vec = vec * np.exp(-1j * np.angle(vec[np.argmax(abs(vec))]))
    print("  hole (yz,zx,xy) = " + ", ".join(f"{v.real:.3f}{v.imag:+.3f}i" for v in vec))
print("occupation eigenvalues, lowest state = "
      + " ".join(f"{v:.3f}" for v in np.linalg.eigvalsh(best['n'])))
print(f"direct minimization, best of {len(searches)}: {meV*(direct_best-E0):.4f} meV")
print(f"random ordinary starts reaching lowest state = {reached} of {n_random}")
print(f"highest random-start end point = {meV*(random_E.max()-E0):.2f} meV")
print(f"energy shift, threshold 1e-6 to 1e-9 = {meV*(tight['E']-E0):.1e} meV")
for label, de, lz in soc:
    print(f"spin-orbit {xi} eV, axis {label}: shift {meV*de:.2f} meV, <L> {lz:.3f} hbar")
print(f"spin-orbit mixing with low-spin levels, scale xi^2/gap = {meV*xi**2/low_spin_gap:.2f} meV")
print(f"correlation beyond one determinant = {meV*(E0-ci[0]):.2f} meV")
print("exact high-spin levels of the unit = "
      + ", ".join(f"{meV*(v-ci[0]):.2f}" for v in ci[:4]) + " meV")
print(f"lowest low-spin level above ground state = {low_spin_gap:.3f} eV")
print(f"intersite exchange 4t^2/(U-J), t={hop_dd} eV: {meV*4*hop_dd**2/(U-J):.1f} meV")
print(f"thermal energy at {temperature:.0f} K = {meV*k_B*temperature/q_e:.2f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
U, J, F2, F4 = 5.000, 1.000, 8.615, 5.385 eV
charge transfer, hybridization e, t2g = 5.0, 2.0, 1.0 eV
ionic cubic splitting, shear, stiffness = 0.7, 0.004, 2.0 eV
functional minus Fock-space expectation = 5.3e-15 eV
Energies below are relative to the lowest state found, in meV
trial: imposed | released | after kick | release iterations
pair yz,zx        170.69    170.16      0.00     7
pair yz,xy        170.66     16.35      0.00   162
pair yz,z2       1207.02     16.35      0.00   129
pair yz,x2-y2    1091.02     16.35      0.00   161
pair zx,xy        170.66     16.35      0.00   162
pair zx,z2       1207.02     16.35      0.00   129
pair zx,x2-y2    1091.02     16.35      0.00   161
pair xy,z2        971.37    971.08      4.98     7
pair xy,x2-y2    2170.69    971.08      4.98   121
pair z2,x2-y2    2094.18    971.08      0.00   217
hole 1,1,1         35.97      0.00      0.00   198
hole 1,1,-1        35.97      0.00      0.00   198
hole 1,-1,1        41.02      4.98      4.98   187
hole -1,1,1        41.02      4.98      4.98   187
hole 1,w,w*        90.23      0.00      0.00   433
hole 1,i,0        124.77     16.35      0.00   327
hole 0,1,i        124.78     16.35      0.00   751
hole i,0,1        124.78     16.35      0.00   751
lowest energy (minority functional) = -4.328667 eV
spherical start stops at 16.35 meV, 33 iterations
its lowest curvature = -0.1757 eV/rad^2; after kick 0.00 meV
best released diagonal trial = 16.35 meV
minimum 1: 0.00 meV, curvature 0.3096 eV/rad^2
  hole (yz,zx,xy) = 0.582+0.000i, 0.582-0.000i, -0.568-0.000i
minimum 2: 4.98 meV, curvature 0.2966 eV/rad^2
  hole (yz,zx,xy) = -0.573-0.000i, 0.573+0.000i, 0.586-0.000i
occupation eigenvalues, lowest state = 0.031 0.078 0.078 1.000 1.000
direct minimization, best of 20: -0.0000 meV
random ordinary starts reaching lowest state = 15 of 30
highest random-start end point = 4.98 meV
energy shift, threshold 1e-6 to 1e-9 = -1.9e-07 meV
spin-orbit 0.06 eV, axis 001: shift -9.96 meV, <L> 0.670 hbar
spin-orbit 0.06 eV, axis 110: shift -7.92 meV, <L> 0.858 hbar
spin-orbit 0.06 eV, axis 111: shift -11.59 meV, <L> 0.782 hbar
spin-orbit mixing with low-spin levels, scale xi^2/gap = 6.53 meV
correlation beyond one determinant = 22.21 meV
exact high-spin levels of the unit = 0.00, 3.72, 7.43, 976.86 meV
lowest low-spin level above ground state = 0.551 eV
intersite exchange 4t^2/(U-J), t=0.1 eV: 10.0 meV
thermal energy at 300 K = 25.85 meV
ALL CHECKS PASSED
```
